**Maximum-overlap tracking and collapse in a two-site defect model**

The program follows two opposite-spin electrons on sites separated in energy by $\Delta$, with effective repulsion $U$ and hopping size $t$. It asserts that the matrix iteration agrees with the scalar self-consistency equations, that the excited determinant is a saddle, and that the convergence rate and MOM collapse threshold follow the derived formulas. Random models with $\Delta>U$ test the locking of the MOM choice, and a case with $\Delta<U$ shows a later change of choice. For $\Delta=3.2$, $U=1.8$ and $t=0.3$ eV, the mean-field excitation is 1.561 eV, against 1.605 eV from complete diagonalisation of the same model. The output shows MOM collapse above a bonding site-1 weight of 0.3030 in the guess, and an IMOM cycling window from 0.3046 to 0.3169. It also shows that a collapsed run can keep more than half overlap with its guess, so the level gap and the overlap with the ground determinant are printed too. Further estimates cover spin mixing, intersite repulsion and exchange, lattice relaxation, vibrations, applied field and escape to the conduction band, all from rough model inputs.

## Numerical check

```python
"""
Maximum overlap method (MOM) for a localised excited defect configuration.

Result under test: for two electrons of opposite spin on two sites, with
site-energy difference delta > U and no own-spin intersite term in the Fock
matrix, MOM chooses between the excited state and collapse at its first step
and keeps that choice. A fixed reference (IMOM)
has a window of guesses in which it cycles. Energies are in eV.
delta: site 2 minus site 1 energy; U: effective repulsion; t: hopping size.
z: site-1 minus site-2 population of one spin. A field b=(t,bz) defines the
Fock matrix U/2 - t*sigma_x - bz*sigma_z, with bz=(delta-U*z_other)/2.
The material parameters are rough model inputs, not calculated HfO2 data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, root

delta, U, t = 3.2, 1.8, 0.3
PAR = (delta, U, t)
SITE1, SITE2 = np.array([1.0, 0.0]), np.array([0.0, 1.0])


def one_body(par):
    d, _, hop = par
    return np.array([[-d / 2, -hop], [-hop, d / 2]])


def pair_hamiltonian(par):
    h = one_body(par)
    return (np.kron(h, np.eye(2)) + np.kron(np.eye(2), h)
            + par[1] * np.diag([1.0, 0.0, 0.0, 1.0]))


def pair_energy(orbitals, par):
    psi = np.kron(*orbitals)
    return psi @ pair_hamiltonian(par) @ psi


def polarisation(orbital):
    return orbital[0]**2 - orbital[1]**2


def scf(par, guess, rule, steps=200, own_spin_V=0.0):
    """Simultaneous SCF; own_spin_V retains the own-spin intersite term."""
    h = one_body(par)
    start = [g / np.linalg.norm(g) for g in guess]
    orbitals = [g.copy() for g in start]
    picks, weights, converged = [], [], False
    for step in range(1, steps + 1):
        new, pick = [], []
        for spin in (0, 1):
            own = np.outer(orbitals[spin], orbitals[spin])
            fock = (h + par[1] * np.diag(orbitals[1 - spin]**2)
                    + own_spin_V * (np.eye(2) - own))
            vectors = np.linalg.eigh(fock)[1]
            if rule == "aufbau":
                j = 0
            else:
                reference = orbitals if rule == "mom" else start
                j = int(np.argmax(abs(reference[spin] @ vectors)))
            new.append(vectors[:, j])
            pick.append(j)
        change = max(np.max(abs(np.outer(n, n) - np.outer(o, o)))
                     for n, o in zip(new, orbitals))
        orbitals = new
        picks.append(pick)
        weights.append(new[1][1]**2)
        if change < 1e-12:
            converged = True
            break
    return dict(orb=orbitals, picks=np.array(picks), weights=weights,
                converged=converged, steps=step, start=start)


def field_z(z_other, par=PAR):
    return 0.5 * (par[0] - par[1] * z_other)


def direction_z(z_other, par=PAR):
    bz = field_z(z_other, par)
    return bz / np.hypot(par[2], bz)


def branch(sign_a, sign_b, par=PAR):
    za = brentq(lambda z: sign_a * direction_z(
        sign_b * direction_z(z, par), par) - z, -1, 1, xtol=1e-14)
    return za, sign_b * direction_z(za, par)


def beta_gap(run, par=PAR):
    a, b = run["orb"]
    fock = one_body(par) + par[1] * np.diag(a**2)
    return 2 * (b @ fock @ b) - np.trace(fock)


def bonding_guess(weight_site1):
    return np.array([np.sqrt(weight_site1), np.sqrt(1 - weight_site1)])


# Ground and excited solutions: matrix iteration against scalar equations.
ground = scf(PAR, (SITE1, SITE2), "aufbau")
excited = scf(PAR, (SITE1, SITE2), "mom")
zg = branch(1, 1)[0]
za, zb = branch(1, -1)
assert ground["converged"] and excited["converged"]
assert np.allclose([polarisation(o) for o in ground["orb"]], zg, atol=1e-10)
assert np.allclose([polarisation(o) for o in excited["orb"]], [za, zb],
                   atol=1e-10)
b_ground = np.hypot(t, field_z(zg))
b_alpha = np.hypot(t, field_z(zb))
b_beta = np.hypot(t, field_z(za))
E_ground = pair_energy(ground["orb"], PAR)
E_excited = pair_energy(excited["orb"], PAR)
excitation = E_excited - E_ground
assert np.isclose(beta_gap(excited), 2 * b_beta, atol=1e-10)
assert np.isclose(beta_gap(ground), -2 * b_ground, atol=1e-10)

# Locate every stationary determinant from the two-electron expectation value.
# Quarter-turn differences give exact derivatives because each density is
# linear in the sine and cosine of its angle.
def angle_energy(angles):
    return pair_energy([np.array([np.cos(a / 2), np.sin(a / 2)])
                        for a in angles], PAR)


def gradient(angles):
    result = []
    for k in (0, 1):
        shift = np.eye(2)[k] * np.pi / 2
        result.append((angle_energy(angles + shift)
                       - angle_energy(angles - shift)) / 2)
    return np.array(result)


points = []
for a0 in np.linspace(0.1, 2 * np.pi + 0.1, 8, endpoint=False):
    for b0 in np.linspace(0.2, 2 * np.pi + 0.2, 8, endpoint=False):
        x = root(gradient, [a0, b0], tol=1e-12).x
        if np.max(abs(gradient(x))) > 1e-9:
            continue
        signature = np.r_[np.cos(x), np.sin(x)]
        if all(np.linalg.norm(signature - p[0]) > 1e-5 for p in points):
            eps = 1e-5
            hess = np.column_stack([
                (gradient(x + eps * e) - gradient(x - eps * e)) / (2 * eps)
                for e in np.eye(2)])
            points.append((signature, int(np.sum(
                np.linalg.eigvalsh((hess + hess.T) / 2) < 0))))
assert len(points) == 4
assert sorted(p[1] for p in points) == [0, 1, 1, 2]
assert any(p[1] == 1 and np.allclose(p[0][:2], [za, zb], atol=1e-7)
           for p in points)

# Global contraction bound and local convergence rate.
bound = U * t**2 / (2 * (t**2 + (delta - U)**2 / 4)**1.5)
rate = U * t**2 / 2 / (b_alpha * b_beta)**1.5


def density_step(z):
    result = []
    for spin, level in ((0, 0), (1, 1)):
        other = z[1 - spin]
        fock = one_body(PAR) + U * np.diag([(1 + other) / 2,
                                            (1 - other) / 2])
        result.append(polarisation(np.linalg.eigh(fock)[1][:, level]))
    return np.array(result)


eps = 1e-5
jacobian = np.column_stack([
    (density_step(np.array([za, zb]) + eps * e)
     - density_step(np.array([za, zb]) - eps * e)) / (2 * eps)
    for e in np.eye(2)])
assert np.isclose(max(abs(np.linalg.eigvals(jacobian))), rate, rtol=1e-5)
rng = np.random.default_rng(4)
assert bound < 1
for _ in range(200):
    p, q = rng.uniform(-1, 1, (2, 2))
    assert (np.max(abs(density_step(p) - density_step(q)))
            <= bound * np.max(abs(p - q)) + 1e-12)

# Without the own-spin intersite term, the MOM choice is locked for delta > U,
# also for random models and guesses.
for _ in range(250):
    repulsion = rng.uniform(0.2, 4)
    par = (repulsion + rng.uniform(0.02, 3), repulsion, rng.uniform(0.05, 1))
    run = scf(par, rng.normal(size=(2, 2)), "mom", steps=35)
    assert np.all(run["picks"] == run["picks"][0])

# With delta < U the choice can change during the run.
par_low = (2.4, 3.0, 0.3)
z_closed = brentq(lambda z: direction_z(z, par_low) - z, -1, 1)
lower = np.sqrt([(1 + z_closed) / 2, (1 - z_closed) / 2])
upper = np.array([-lower[1], lower[0]])
late_flip = scf(par_low, (lower, upper), "mom", steps=60)
assert late_flip["picks"][0, 1] == 1
assert np.any(late_flip["picks"][1:, 1] == 0)

# With delta < U, lower-orbital occupation can be the wanted localised state.
par_ct = (1.0, 3.0, 0.2)
transfer = scf(par_ct, (SITE1, SITE2), "mom")
zc = brentq(lambda z: direction_z(z, par_ct) - z, -1, 1)
closed = np.sqrt([(1 + zc) / 2, (1 - zc) / 2])
assert transfer["converged"] and beta_gap(transfer, par_ct) < 0
assert transfer["orb"][1][1]**2 > 0.9
assert (pair_energy(transfer["orb"], par_ct)
        < pair_energy([closed, closed], par_ct))

# Collapse thresholds and the fixed-reference cycling window.
b_first = np.hypot(t, field_z(1.0))
w_first, w_exc, w_ground = [(1 - t / b) / 2
                            for b in (b_first, b_beta, b_ground)]
low, high = 0.2, 0.45
for _ in range(32):
    middle = (low + high) / 2
    trial = scf(PAR, (SITE1, bonding_guess(middle)), "mom")
    if trial["picks"][-1, 1] == 1:
        low = middle
    else:
        high = middle
w_measured = (low + high) / 2
assert abs(w_measured - w_first) < 1e-7
w_recover = (w_first + w_exc) / 2
recover_guess = (SITE1, bonding_guess(w_recover))
recovered = scf(PAR, recover_guess, "imom")
assert recovered["converged"] and recovered["picks"][-1, 1] == 1
assert scf(PAR, recover_guess, "mom")["picks"][-1, 1] == 0
w_cycle = (w_exc + w_ground) / 2
cycle = scf(PAR, (SITE1, bonding_guess(w_cycle)), "imom")
assert not cycle["converged"]
assert set(cycle["picks"][-40:, 1]) == {0, 1}
cycle_flips = int(np.sum(abs(np.diff(cycle["picks"][-41:, 1]))))

# Diagnostic comparison of practical starts.
g = ground["orb"][0]
g_upper = np.array([-g[1], g[0]])
w_bad = 0.40
bad_guess = (SITE1, bonding_guess(w_bad))
runs = [("aufbau, excited start", scf(PAR, excited["orb"], "aufbau")),
        ("MOM, site guess", excited),
        ("MOM, promoted ground", scf(PAR, (g, g_upper), "mom")),
        ("MOM, poor guess", scf(PAR, bad_guess, "mom")),
        ("IMOM, poor guess", scf(PAR, bad_guess, "imom"))]
diagnostics = []
for name, run in runs:
    assert run["converged"]
    dE = pair_energy(run["orb"], PAR) - E_ground
    guess_overlap = (run["orb"][1] @ run["start"][1])**2
    ground_overlap = np.prod([(o @ g)**2 for o in run["orb"]])
    diagnostics.append((name, run["steps"], dE, beta_gap(run),
                        guess_overlap, ground_overlap))
for index in (0, 3, 4):
    assert abs(diagnostics[index][2]) < 1e-10
    assert diagnostics[index][3] < 0 and diagnostics[index][5] > 1 - 1e-10
for index in (1, 2):
    assert abs(diagnostics[index][2] - excitation) < 1e-10
    assert diagnostics[index][3] > 0
assert diagnostics[3][4] > 0.5

# Spin mixing and correlation, from the complete two-electron space.
pair_H = pair_hamiltonian(PAR)
singlets = np.array([[1, 0, 0, 0], [0, 0, 0, 1],
                     [0, 1 / np.sqrt(2), 1 / np.sqrt(2), 0]]).T
triplet = np.array([0, 1, -1, 0]) / np.sqrt(2)
exact = np.linalg.eigvalsh(singlets.T @ pair_H @ singlets)
psi = np.kron(*excited["orb"])
S2 = 1 - (excited["orb"][0] @ excited["orb"][1])**2
assert np.isclose(S2, 2 * (triplet @ psi)**2, atol=1e-12)
assert np.allclose(pair_H @ triplet, 0, atol=1e-12)
projected = singlets.T @ psi
E_singlet = (projected @ (singlets.T @ pair_H @ singlets) @ projected
             / (projected @ projected))
assert np.isclose(E_singlet, E_excited / (1 - S2 / 2), atol=1e-10)
assert exact[0] < E_ground
exchange = 0.05
sigma_x = np.array([[0, 1], [1, 0]])
exact_K = np.linalg.eigvalsh(singlets.T @ (
    pair_H + exchange * np.kron(sigma_x, sigma_x)) @ singlets)

# Intersite repulsion: screened point-charge estimate and full Fock matrix.
distance, epsilon = 0.35e-9, 4.5
V = const.e / (4 * np.pi * const.epsilon_0 * epsilon * distance)
gamma = np.array([[U + V, V], [V, U + V]])


def full_beta_fock(a, b):
    return (one_body(PAR) + np.diag(gamma @ (a**2 + b**2))
            - gamma * np.outer(b, b))


a_exc, b_exc = excited["orb"]
F_full = full_beta_fock(a_exc, b_exc)
level = b_exc @ F_full @ b_exc
full_gap = 2 * level - np.trace(F_full)
assert np.linalg.norm(F_full @ b_exc - level * b_exc) < 1e-9
assert np.isclose(full_gap, 2 * b_beta - V, atol=1e-9)
perpendicular = np.array([-b_exc[1], b_exc[0]])
small_angle = 1e-5
turned = np.cos(small_angle) * b_exc + np.sin(small_angle) * perpendicular
vectors = np.linalg.eigh(full_beta_fock(a_exc, turned))[1]
next_b = vectors[:, np.argmax(abs(turned @ vectors))]
multiplier = ((next_b @ perpendicular) / (next_b @ b_exc)) / small_angle
assert np.isclose(multiplier, -(V / 2) / (b_beta - V / 2), rtol=1e-5)
full_run = scf(PAR, (SITE1, SITE2), "mom", own_spin_V=V)
assert b_beta < V < 2 * b_beta and not full_run["converged"]
weak_V = scf(PAR, (SITE1, SITE2), "mom", own_spin_V=0.3)
assert weak_V["converged"]
assert abs(pair_energy(weak_V["orb"], PAR) - E_excited) < 1e-9

# Lattice relaxation. Coordinate q is zero at the ground-state geometry.
lattice = 0.30
n2_ground = 1 - zg


def lattice_state(q, rule):
    par = (delta - 2 * lattice * q, U, t)
    run = scf(par, (SITE1, SITE2), rule)
    assert run["converged"]
    n2 = sum(o[1]**2 for o in run["orb"])
    energy = (pair_energy(run["orb"], par) - 2 * lattice * q
              + 2 * lattice * q * n2_ground + lattice * q**2)
    return energy, n2, run


q = 0.0
for _ in range(60):
    q = lattice_state(q, "mom")[1] - n2_ground
E_relaxed, _, relaxed = lattice_state(q, "mom")
slope = (lattice_state(q + 1e-4, "mom")[0]
         - lattice_state(q - 1e-4, "mom")[0]) / 2e-4
assert abs(slope) < 1e-6
delta_relaxed = delta - 2 * lattice * q
assert delta_relaxed > U and relaxed["picks"][-1, 1] == 1
emission = E_relaxed - lattice_state(q, "aufbau")[0]

# Thermal vibrational spread of the site-energy difference.
temperature, phonon = 358.0, 0.05
kT = const.k * temperature / const.e
spread = np.sqrt(lattice * phonon / np.tanh(phonon / (2 * kT)))
quanta = np.arange(400)
prob = np.exp(-quanta * phonon / kT)
prob /= prob.sum()
spread_sum = np.sqrt(2 * lattice * phonon * np.sum(prob * (quanta + 0.5)))
assert np.isclose(spread, spread_sum, rtol=1e-10)

# Applied field and escape to the conduction band, before lattice relaxation.
# Relaxation deepens the level and makes escape much slower. The tunnelling
# barrier is triangular, lies wholly inside the oxide and has no Coulomb tail;
# the thermal rate is for zero field.
field = 2e8
field_step = field * distance
par_field = (delta - field_step, U, t)
field_excitation = (
    pair_energy(scf(par_field, (SITE1, SITE2), "mom")["orb"], par_field)
    - pair_energy(scf(par_field, (SITE1, SITE2), "aufbau")["orb"], par_field))
critical_field = (delta - U) / distance
ground_depth, mass, attempt = 2.8, 0.2, 1e13
escape_depth = ground_depth - excitation
assert escape_depth > 0


def tunnelling_exponent(electric_field):
    return (4 * np.sqrt(2 * mass * const.m_e)
            * (escape_depth * const.e)**1.5
            / (3 * const.hbar * const.e * electric_field))


width = escape_depth / field
integral = quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
direct = (2 * width * np.sqrt(2 * mass * const.m_e
                            * escape_depth * const.e)
          / const.hbar * integral)
assert np.isclose(direct, tunnelling_exponent(field), rtol=1e-8)
life_2 = np.exp(tunnelling_exponent(field)) / attempt
life_4 = np.exp(tunnelling_exponent(2 * field)) / attempt
thermal_rate = attempt * np.exp(-escape_depth / kT)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Delta, U, t: {delta:.2f}, {U:.2f}, {t:.2f} eV")
print(f"Ground z: {zg:.5f}; excited z alpha, beta: {za:.5f}, {zb:.5f}")
print(f"|b| ground, alpha, beta: {b_ground:.5f}, {b_alpha:.5f}, "
      f"{b_beta:.5f} eV")
print(f"Energy ground, excited: {E_ground:.5f}, {E_excited:.5f} eV")
show("Mean-field excitation", excitation, "eV")
show("Mean-field excitation", excitation / hartree, "hartree")
show("Excited beta weight on site 2", b_exc[1]**2)
print(f"Stationary determinants: {len(points)}; "
      f"negative curvatures: {sorted(p[1] for p in points)}")
print(f"Contraction bound, local rate: {bound:.5f}, {rate:.5f}")
show("MOM threshold, formula", w_first, "site-1 weight", 6)
show("MOM threshold, measured", w_measured, "site-1 weight", 6)
print(f"IMOM cycling window: {w_exc:.5f} to {w_ground:.5f} site-1 weight")
show("IMOM recovery guess", w_recover, "site-1 weight")
show("IMOM cycling guess", w_cycle, "site-1 weight")
print(f"IMOM choice changes in last 40 steps: {cycle_flips}")
print(f"Cycle beta site-2 weight: {min(cycle['weights'][-40:]):.4f} to "
      f"{max(cycle['weights'][-40:]):.4f}")
show("Poor guess", w_bad, "site-1 weight")
print("Run: steps; E-Eg (eV); level gap (eV); guess, ground overlap squared")
for name, steps, dE, gap, wg, w0 in diagnostics:
    print(f"{name}: {steps}; {dE + 0.0:.4f}; {gap:.4f}; {wg:.4f}, {w0:.4f}")
show("Excited determinant <S^2>", S2, "hbar^2")
show("Singlet-component energy", E_singlet, "eV")
show("Singlet-component excitation", E_singlet - E_ground, "eV")
print(f"Exact model singlets: {exact[0]:.5f}, {exact[1]:.5f}, "
      f"{exact[2]:.5f} eV")
show("Exact model excitation", exact[1] - exact[0], "eV")
print(f"With exchange {exchange:.2f} eV: excitation "
      f"{exact_K[1] - exact_K[0]:.5f} eV")
print(f"Separation, electronic permittivity: {distance * 1e9:.2f} nm, "
      f"{epsilon:.1f}")
show("Intersite repulsion V", V, "eV")
show("Full-Fock occupied-minus-empty gap", full_gap, "eV")
show("Own-spin rotation multiplier", multiplier)
print(f"Full-Fock beta site-2 weight: {min(full_run['weights'][-40:]):.4f}"
      f" to {max(full_run['weights'][-40:]):.4f}")
show("Lattice energy parameter", lattice, "eV")
show("Relaxed coordinate q", q)
show("Relaxed Delta", delta_relaxed, "eV")
show("Relaxed beta weight on site 2", relaxed["orb"][1][1]**2)
print(f"Relaxed excitation, emission: {E_relaxed - E_ground:.5f}, "
      f"{emission:.5f} eV")
print(f"Temperature, kT, phonon: {temperature:.0f} K, {kT:.5f} eV, "
      f"{phonon:.3f} eV")
show("Vibrational spread of Delta", spread, "eV")
print(f"Field, site shift: {field / 1e8:.1f} MV/cm, {field_step:.4f} eV")
show("Excitation in field", field_excitation, "eV")
show("Field reaching Delta = U", critical_field / 1e8, "MV/cm")
print(f"Ground depth, mass, attempt rate: {ground_depth:.2f} eV, "
      f"{mass:.2f} m_e, {attempt:.1e} 1/s")
show("Unrelaxed excited escape depth", escape_depth, "eV")
print(f"Tunnelling lifetime at {field / 1e8:.0f}, {2 * field / 1e8:.0f} "
      f"MV/cm: {life_2:.2e}, {life_4:.2e} s")
show("Thermal escape rate", thermal_rate, "1/s", 3)
print("ALL CHECKS PASSED")
```

It prints:

```
Delta, U, t: 3.20, 1.80, 0.30 eV
Ground z: 0.93056; excited z alpha, beta: 0.99246, -0.92051
|b| ground, alpha, beta: 0.81939, 2.44692, 0.76782 eV
Energy ground, excited: -1.51813, 0.04311 eV
Mean-field excitation: 1.5612 eV
Mean-field excitation: 0.057375 hartree
Excited beta weight on site 2: 0.96026
Stationary determinants: 4; negative curvatures: [0, 1, 1, 2]
Contraction bound, local rate: 0.18338, 0.03145
MOM threshold, formula: 0.30304 site-1 weight
MOM threshold, measured: 0.30304 site-1 weight
IMOM cycling window: 0.30464 to 0.31694 site-1 weight
IMOM recovery guess: 0.30384 site-1 weight
IMOM cycling guess: 0.31079 site-1 weight
IMOM choice changes in last 40 steps: 20
Cycle beta site-2 weight: 0.0397 to 0.9652
Poor guess: 0.4 site-1 weight
Run: steps; E-Eg (eV); level gap (eV); guess, ground overlap squared
aufbau, excited start: 16; 0.0000; -1.6388; 0.0002, 1.0000
MOM, site guess: 9; 1.5612; 1.5356; 0.9603, 0.0002
MOM, promoted ground: 9; 1.5612; 1.5356; 0.9998, 0.0002
MOM, poor guess: 16; -0.0000; -1.6388; 0.5863, 1.0000
IMOM, poor guess: 16; -0.0000; -1.6388; 0.5863, 1.0000
Excited determinant <S^2>: 0.98073 hbar^2
Singlet-component energy: 0.084595 eV
Singlet-component excitation: 1.6027 eV
Exact model singlets: -1.52057, 0.08462, 5.03594 eV
Exact model excitation: 1.6052 eV
With exchange 0.05 eV: excitation 1.64401 eV
Separation, electronic permittivity: 0.35 nm, 4.5
Intersite repulsion V: 0.91426 eV
Full-Fock occupied-minus-empty gap: 0.62138 eV
Own-spin rotation multiplier: -1.4713
Full-Fock beta site-2 weight: 0.7821 to 0.9927
Lattice energy parameter: 0.3 eV
Relaxed coordinate q: 0.85258
Relaxed Delta: 2.6885 eV
Relaxed beta weight on site 2: 0.91696
Relaxed excitation, emission: 1.33058, 1.12428 eV
Temperature, kT, phonon: 358 K, 0.03085 eV, 0.050 eV
Vibrational spread of Delta: 0.14965 eV
Field, site shift: 2.0 MV/cm, 0.0700 eV
Excitation in field: 1.4989 eV
Field reaching Delta = U: 40 MV/cm
Ground depth, mass, attempt rate: 2.80 eV, 0.20 m_e, 1.0e+13 1/s
Unrelaxed excited escape depth: 1.2388 eV
Tunnelling lifetime at 2, 4 MV/cm: 1.40e-04, 3.74e-09 s
Thermal escape rate: 3.64e-05 1/s
ALL CHECKS PASSED
```
